# Winterbottom shape of a supported crystal with {100} facets: verification in Python

```python
"""
Equilibrium shape of a supported crystal with only {100} facets.
Result under test: height/width = 1 - W/(2 g), a global energy minimum.
  g      surface energy of the {100} faces (J/m^2)
  W      adhesion work = g + g_sub - g_int (J/m^2)
  g_sub  energy of the bare substrate, g_int energy of the interface
Lengths are in nm; (J/m^2) nm^2 = 1e-18 J is converted to eV for printing.
A tilted face of unit normal n costs at least g (|nx| + |ny| + |nz|).
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.spatial import ConvexHull, HalfspaceIntersection

g, W, volume = 1.0, 0.8, 600.0
to_eV = 1e-18 / constants.e
rng = np.random.default_rng(7)


def ratio_formula(g, W):
    return 1 - W / (2 * g)


def energy_bound(V, g, W):
    return 3 * (4 * g**2 * (2 * g - W))**(1 / 3) * V**(2 / 3)


# --- Winterbottom construction by intersection of half-spaces ---
def family(kind):
    """Unit normals of {100}, {110} or {111} for kind = 1, 2 or 3."""
    vectors = [v for v in itertools.product((-1, 0, 1), repeat=3)
               if np.count_nonzero(v) == kind]
    return np.array(vectors) / np.sqrt(kind)


def winterbottom(g, W, g110, g111):
    planes = []
    for kind, energy in ((1, g), (2, g110), (3, g111)):
        for n in family(kind):
            planes.append([*n, -energy])
    planes.append([0, 0, -1, -(g - W)])      # substrate plane
    centre = np.array([0, 0, W / 2])         # midway between bottom and top
    points = HalfspaceIntersection(np.array(planes), centre).intersections
    extent = np.ptp(points, axis=0)
    return extent, ConvexHull(points).volume


for W_test in (0.1, 0.5, 0.8, 1.3, 1.8):
    extent, body = winterbottom(g, W_test, 1.01 * 2**0.5, 1.01 * 3**0.5)
    assert abs(extent[2] / extent[0] - ratio_formula(g, W_test)) < 1e-9
    assert abs(body - np.prod(extent)) < 1e-9        # a full box
for f110, f111 in ((0.97, 1.01), (1.01, 0.97)):      # below a threshold
    extent, body = winterbottom(g, W, f110 * 2**0.5, f111 * 3**0.5)
    assert body < np.prod(extent) - 1e-6             # edges or corners cut
extent, _ = winterbottom(g, W, 1.01 * 2**0.5, 1.01 * 3**0.5)
ratio = extent[2] / extent[0]


# --- free minimization over the three sides of a box ---
def box_energy(a, b, h, g, g_sub, g_int):
    return g * (a * b + 2 * a * h + 2 * b * h) + (g_int - g_sub) * a * b


for g_sub in (1.5, 2.5):
    g_int = g + g_sub - W

    def objective(p):
        a, b = np.exp(p)
        return box_energy(a, b, volume / (a * b), g, g_sub, g_int)

    best = minimize(objective, np.log([5.0, 14.0]), method="Nelder-Mead",
                    options={"xatol": 1e-9, "fatol": 1e-11, "maxiter": 2000})
    width, depth = np.exp(best.x)
    height = volume / (width * depth)
    # a flat minimum limits the position to about sqrt(machine precision)
    assert abs(width - depth) < 1e-4
    assert abs(height / width - ratio_formula(g, W)) < 1e-5
    assert abs(best.fun - energy_bound(volume, g, W)) < 1e-7
energy_min = best.fun * to_eV


# --- global bound: explicit face counts on voxel bodies ---
def voxel_energy(cells):
    padded = np.pad(cells.astype(int), 1)
    faces = sum(np.abs(np.diff(padded, axis=k)).sum() for k in range(3))
    contact = cells[:, :, 0].sum()
    return g * (faces - contact) + (g - W) * contact


block = np.ones((10, 10, 6), dtype=bool)
assert abs(voxel_energy(block) - energy_bound(600, g, W)) < 1e-9
closest_voxel = np.inf
for _ in range(400):
    shape = rng.integers(2, 11, size=3)
    cells = rng.random(shape) < rng.uniform(0.3, 1.0)
    count = int(cells.sum())
    if count == 0:
        continue
    shadows = [int(cells.any(axis=k).sum()) for k in range(3)]
    assert count**2 <= np.prod(shadows)
    quotient = voxel_energy(cells) / energy_bound(count, g, W)
    closest_voxel = min(closest_voxel, quotient)
assert closest_voxel >= 1 - 1e-12

# --- global bound: random convex bodies with tilted faces ---
closest_convex = np.inf
for _ in range(400):
    points = rng.uniform(-1, 1, size=(40, 3))
    points[:, 2] = np.abs(points[:, 2]) * rng.uniform(0.3, 3)
    points[:15, 2] = 0.0
    hull = ConvexHull(points)
    corners = points[hull.simplices]
    areas = 0.5 * np.linalg.norm(np.cross(corners[:, 1] - corners[:, 0],
                                          corners[:, 2] - corners[:, 0]),
                                 axis=1)
    normals = hull.equations[:, :3]
    on_base = np.all(np.abs(corners[:, :, 2]) < 1e-12, axis=1)
    cost = np.where(on_base, g - W, g * np.abs(normals).sum(axis=1))
    quotient = (cost * areas).sum() / energy_bound(hull.volume, g, W)
    closest_convex = min(closest_convex, quotient)
assert closest_convex >= 1 - 1e-12


# --- softness of the shape at fixed volume ---
def surface_energy(r):
    """Energy in eV of a square box of height/width r."""
    w = (volume / r)**(1 / 3)
    return box_energy(w, w, r * w, g, g_sub, g_int) * to_eV


def relative_energy(x):
    return (x**(-2 / 3) + 2 * x**(1 / 3)) / 3


for x in (0.3, 0.8, 1.5, 4.0):
    assert abs(surface_energy(x * ratio) / energy_min
               - relative_energy(x)) < 1e-8
for u in (-0.05, 0.05):
    assert abs((relative_energy(np.exp(u)) - 1) / (u**2 / 9) - 1) < 0.02

# --- misfit strain without surface stress: elastic bound, shape window ---
young, poisson = 150e9, 0.25                  # Pa, illustrative; MgO, SrTiO3 stiffer
biaxial = young / (1 - poisson)
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
relaxed = minimize_scalar(
    lambda z: (0.5 * lame * (2 + z)**2 + shear * (2 + z**2)) / young)
assert abs(relaxed.fun * young / biaxial - 1) < 1e-8


def misfit_window(misfit):
    elastic = biaxial * misfit**2 * volume * 1e-27 / constants.e
    excess = elastic / energy_min

    def gap(x):
        return relative_energy(x) - 1 - excess

    low, high = brentq(gap, 1e-3, 1), brentq(gap, 1, 50)
    for c in (1, 5, 20):                      # trial laws of strain relief
        found = minimize_scalar(
            lambda r: surface_energy(r) + elastic / (1 + c * r),
            bounds=(0.05, 5), method="bounded").x
        assert low * ratio < found < high * ratio
    return elastic, low * ratio, high * ratio


misfits = (0.002, 0.01)
windows = [misfit_window(m) for m in misfits]

# --- edge energy on all twelve edges, contact line included ---
edge = 0.1                                    # nJ/m, assumed for illustration


def ratio_with_edges(line):
    def total(r):
        w = (volume / r)**(1 / 3)
        return surface_energy(r) + line * (8 * w + 4 * r * w) * to_eV
    return minimize_scalar(total, bounds=(0.1, 3), method="bounded",
                           options={"xatol": 1e-9}).x


assert abs(ratio_with_edges(0.0) - ratio) < 1e-5
edge_plus, edge_minus = ratio_with_edges(edge), ratio_with_edges(-edge)

# --- one extra atomic layer at the same volume, width continuous ---
layer = 0.25                                  # nm, rough
taller = height + layer
ratio_layer = taller / np.sqrt(volume / taller)
cost_layer = surface_energy(ratio_layer) - energy_min

# --- thermal fluctuation of ln(height/width), layers ignored ---
temperature = 900.0
kT = constants.k * temperature / constants.e
spread = np.sqrt(9 * kT / (2 * energy_min))


def weight(u):
    return np.exp(-energy_min * (relative_energy(np.exp(u)) - 1) / kT)


norm = quad(weight, -0.15, 0.15, points=[0])[0]
square = quad(lambda u: u**2 * weight(u), -0.15, 0.15, points=[0])[0]
assert abs(np.sqrt(square / norm) / spread - 1) < 0.01

cube_side = volume**(1 / 3)
cube_energy = 6 * g * cube_side**2 * to_eV

print(f"surface energy g: {g:.1f} J/m^2")
print(f"adhesion work W: {W:.1f} J/m^2")
print(f"effective bottom energy g - W: {g - W:.1f} J/m^2")
print(f"height/width from construction: {ratio:.4f}")
print(f"height/width from minimization: {height / width:.4f}")
print(f"wrong ratio, W used as bottom distance: {(g + W) / (2 * g):.2f}")
print(f"least {{110}} energy for a box: {g * 2**0.5:.3f} J/m^2")
print(f"least {{111}} energy for a box: {g * 3**0.5:.3f} J/m^2")
print(f"volume: {volume:.0f} nm^3")
print(f"width: {width:.3f} nm")
print(f"height: {height:.3f} nm")
print(f"scale s = w/(2g): {width / (2 * g):.3f} nm per J/m^2")
print(f"minimum energy: {energy_min:.1f} eV")
print(f"minimum energy: {energy_min * constants.e:.3e} J")
print(f"free cube side: {cube_side:.3f} nm")
print(f"free cube energy: {cube_energy:.1f} eV")
print(f"lowest energy/bound, voxel bodies: {closest_voxel:.4f}")
print(f"lowest energy/bound, convex bodies: {closest_convex:.4f}")
for W_off in (W - 0.1, W + 0.1):
    e_off, _ = winterbottom(g, W_off, 1.01 * 2**0.5, 1.01 * 3**0.5)
    print(f"ratio for W = {W_off:.1f} J/m^2: {e_off[2] / e_off[0]:.3f}")
print(f"Young modulus: {young / 1e9:.0f} GPa, Poisson: {poisson:.2f}")
print(f"biaxial modulus: {biaxial / 1e9:.0f} GPa")
for m, (elastic, low, high) in zip(misfits, windows):
    print(f"misfit {100 * m:.1f} %: elastic energy at most {elastic:.2f} eV")
    print(f"  share of minimum energy: {100 * elastic / energy_min:.2f} %")
    print(f"  ratio confined to {low:.3f} ... {high:.3f}")
print(f"edge energy: {edge:.1f} nJ/m")
print(f"ratio with edge energy +: {edge_plus:.4f}")
print(f"ratio with edge energy -: {edge_minus:.4f}")
print(f"layer height: {layer:.2f} nm")
print(f"ratio with one extra layer: {ratio_layer:.4f}")
print(f"energy cost if width is continuous: {cost_layer:.2f} eV")
print(f"temperature: {temperature:.0f} K, kT: {kT:.4f} eV")
print(f"continuum thermal spread of ln(ratio): {spread:.4f}")
print(f"continuum thermal spread of ratio: {spread * ratio:.4f}")
print("verified")
```

It prints:

```
surface energy g: 1.0 J/m^2
adhesion work W: 0.8 J/m^2
effective bottom energy g - W: 0.2 J/m^2
height/width from construction: 0.6000
height/width from minimization: 0.6000
wrong ratio, W used as bottom distance: 0.90
least {110} energy for a box: 1.414 J/m^2
least {111} energy for a box: 1.732 J/m^2
volume: 600 nm^3
width: 10.000 nm
height: 6.000 nm
scale s = w/(2g): 5.000 nm per J/m^2
minimum energy: 2246.9 eV
minimum energy: 3.600e-16 J
free cube side: 8.434 nm
free cube energy: 2664.0 eV
lowest energy/bound, voxel bodies: 1.0029
lowest energy/bound, convex bodies: 1.1525
ratio for W = 0.7 J/m^2: 0.650
ratio for W = 0.9 J/m^2: 0.550
Young modulus: 150 GPa, Poisson: 0.25
biaxial modulus: 200 GPa
misfit 0.2 %: elastic energy at most 3.00 eV
  share of minimum energy: 0.13 %
  ratio confined to 0.538 ... 0.670
misfit 1.0 %: elastic energy at most 74.90 eV
  share of minimum energy: 3.33 %
  ratio confined to 0.353 ... 1.054
edge energy: 0.1 nJ/m
ratio with edge energy +: 0.6079
ratio with edge energy -: 0.5919
layer height: 0.25 nm
ratio with one extra layer: 0.6379
energy cost if width is continuous: 0.93 eV
temperature: 900 K, kT: 0.0776 eV
continuum thermal spread of ln(ratio): 0.0125
continuum thermal spread of ratio: 0.0075
verified
```
